# Cubic Dresselhaus Spin Splitting of the Zincblende Conduction Band: test program

```python
"""
Result under test: near Gamma the zincblende s-like conduction doublet has
    H = E0(k) + gamma * kappa(k).sigma,
    kappa = (kx(ky^2-kz^2), ky(kz^2-kx^2), kz(kx^2-ky^2)),
so the spin splitting is 2|gamma||kappa|: zero along [100] and [111], and
|gamma| k^3 along [110]. k is the wave vector (1/nm), sigma the Pauli
matrices, gamma a material coefficient (eV nm^3).
Independent roads: averaging over the 24 operations of Td, and diagonalizing
a 16-band sp3 tight-binding Hamiltonian with atomic spin-orbit coupling.
Energies are in eV and lengths in nm unless a label says otherwise.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const


def kappa(k):
    x, y, z = k
    return np.array([x*(y*y - z*z), y*(z*z - x*x), z*(x*x - y*y)])


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


# ---------- Td as signed permutations that preserve a tetrahedron ----------
tetra = {(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)}
cube_group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.zeros((3, 3), dtype=int)
        for i in range(3):
            R[i, perm[i]] = signs[i]
        cube_group.append(R)
td_group = [R for R in cube_group
            if {tuple(int(c) for c in R @ np.array(v)) for v in tetra} == tetra]
assert len(td_group) == 24 and len(cube_group) == 48


def det(R):
    return int(round(np.linalg.det(R)))


def monomials(degree):
    return [e for e in itertools.product(range(degree + 1), repeat=3)
            if sum(e) == degree]


def monomial_matrix(R, degree):
    """Matrix M with m(R k) = M m(k) for the list m of monomials."""
    mons = monomials(degree)
    index = {e: n for n, e in enumerate(mons)}
    M = np.zeros((len(mons), len(mons)))
    for row, e in enumerate(mons):
        new, sign = [0, 0, 0], 1
        for i in range(3):
            j = int(np.nonzero(R[i])[0][0])
            new[j] += e[i]
            sign *= int(R[i, j])**e[i]
        M[row, index[tuple(new)]] = sign
    return M


def spin_projector(group, degree):
    """Average of B(k) -> det(R) R^T B(R k) on polynomial fields B."""
    return sum(np.kron(det(R) * R.T, monomial_matrix(R, degree).T)
               for R in group) / len(group)


count = {n: int(round(np.trace(spin_projector(td_group, n)))) for n in (1, 3, 5)}
count_oh = int(round(np.trace(spin_projector(cube_group, 3))))
count_scalar = int(round(sum(np.trace(monomial_matrix(R, 3))
                             for R in td_group) / 24))
assert count == {1: 0, 3: 1, 5: 2}
assert count_oh == 0 and count_scalar == 1

# The single cubic invariant found by averaging must be kappa itself.
xs = sp.symbols("x y z", real=True)
x, y, z = xs
kap_sym = [x*(y**2 - z**2), y*(z**2 - x**2), z*(x**2 - y**2)]
coeffs = []
for component in kap_sym:
    poly = sp.Poly(sp.expand(component), *xs)
    coeffs += [float(poly.coeff_monomial(x**a * y**b * z**c))
               for a, b, c in monomials(3)]
v = np.array(coeffs)
assert np.allclose(spin_projector(td_group, 3), np.outer(v, v) / (v @ v), atol=1e-12)

# Magnitude identity, tested by symbolic expansion.
k2 = x**2 + y**2 + z**2
closed = k2*(x**2*y**2 + y**2*z**2 + z**2*x**2) - 9*x**2*y**2*z**2
assert sp.expand(sum(c**2 for c in kap_sym) - closed) == 0

# Fields allowed to all orders by the operations that leave k unchanged.
allowed = {}
for name, d in (("100", (1, 0, 0)), ("111", (1, 1, 1)), ("110", (1, 1, 0))):
    little = [R for R in td_group if np.array_equal(R @ np.array(d), np.array(d))]
    field_projector = sum(det(R) * R for R in little) / len(little)
    allowed[name] = int(round(np.trace(field_projector)))
    if name == "110":
        n_perp = unit((1, -1, 0))
        assert np.allclose(field_projector, np.outer(n_perp, n_perp))
assert allowed == {"100": 0, "111": 0, "110": 1}

# Angular mean and maximum of |kappa|^2 on the unit sphere.
nodes, weights = np.polynomial.legendre.leggauss(40)
phi = np.arange(80) * 2*np.pi/80
ct, ph = np.meshgrid(nodes, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
sphere = kappa((st*np.cos(ph), st*np.sin(ph), ct))
kap_sq = np.sum(sphere**2, axis=0)
mean_sq = float(np.sum(weights[:, None] * kap_sq) / (2 * len(phi)))
peak_sq = float(np.sum(kappa(unit((1, 1, 0)))**2))
assert abs(mean_sq - 4/35) < 1e-12
assert abs(peak_sq - 0.25) < 1e-12 and kap_sq.max() <= peak_sq + 1e-12

# ---------- sp3 tight-binding crystal with spin ----------
a_lat = 0.565
bonds0 = a_lat/4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bond_length = np.linalg.norm(bonds0[0])
model = dict(Es_a=-8.5, Es_c=-2.5, Ep_a=1.0, Ep_c=3.5, ss=-1.55,
             sa_pc=1.2, sc_pa=2.6, pp_sigma=3.0, pp_pi=-0.75,
             so_a=0.35, so_c=0.35)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 3, 3), dtype=complex)
for i, j, l in itertools.permutations(range(3)):
    L[i, j, l] = -1j * np.linalg.det(np.eye(3)[[i, j, l]])


def hamiltonian(k, p=model, bonds=bonds0):
    H8 = np.diag([p["Es_a"]] + 3*[p["Ep_a"]] +
                 [p["Es_c"]] + 3*[p["Ep_c"]]).astype(complex)
    hop = np.zeros((4, 4), dtype=complex)
    for d in bonds:
        r = np.linalg.norm(d)
        n = d / r
        T = np.zeros((4, 4))
        T[0, 0] = p["ss"]
        T[0, 1:] = n * p["sa_pc"]
        T[1:, 0] = -n * p["sc_pa"]
        T[1:, 1:] = (np.outer(n, n) * (p["pp_sigma"] - p["pp_pi"])
                     + np.eye(3) * p["pp_pi"])
        hop += T * (bond_length/r)**2 * np.exp(1j * np.dot(k, d))
    H8[:4, 4:] = hop
    H8[4:, :4] = hop.conj().T
    H = np.kron(np.eye(2), H8)
    for i in range(3):
        orbital = np.zeros((8, 8), dtype=complex)
        orbital[1:4, 1:4] = p["so_a"]/3 * L[i]
        orbital[5:8, 5:8] = p["so_c"]/3 * L[i]
        H += np.kron(pauli[i], orbital)
    return H


def split(k, p=model, bonds=bonds0):
    E = np.linalg.eigvalsh(hamiltonian(k, p, bonds))
    return E[9] - E[8]


def mean_energy(k):
    return np.linalg.eigvalsh(hamiltonian(k))[8:10].mean()


def cubic_coefficient(direction, step):
    """Limit of splitting/k^3, with the leading k^2 correction removed."""
    n = unit(direction)
    g1, g2 = (split(q*n)/q**3 for q in (step, 2*step))
    return (4*g1 - g2)/3


def upper_spin(k, bonds=bonds0):
    vec = np.linalg.eigh(hamiltonian(k, model, bonds))[1][:, 9]
    return np.array([np.vdot(vec, np.kron(s, np.eye(8)) @ vec).real for s in pauli])


d100, d110, d111 = unit((1, 0, 0)), unit((1, 1, 0)), unit((1, 1, 1))
gamma_abs = cubic_coefficient(d110, 0.04)
gamma_coarse = cubic_coefficient(d110, 0.08)
gamma_shift = abs(gamma_abs/gamma_coarse - 1)
assert gamma_abs > 1e-5 and gamma_shift < 1e-2
slope = np.log(split(0.04*d110)/split(0.02*d110))/np.log(2)
assert abs(slope - 3) < 0.02

sign = np.sign(upper_spin(0.04*d110) @ kappa(d110))
gamma = sign * gamma_abs
worst_angle_error, worst_cosine = 0.0, 1.0
for direction in ((1, 2, 3), (0, 1, 2), (1, 1, 2), (3, 1, -2), (-1, 4, 2)):
    n = unit(direction)
    predicted = 2*gamma_abs*np.linalg.norm(kappa(n))
    error = abs(cubic_coefficient(n, 0.04)/predicted - 1)
    worst_angle_error = max(worst_angle_error, error)
    cosine = sign * (unit(upper_spin(0.04*n)) @ unit(kappa(n)))
    worst_cosine = min(worst_cosine, cosine)
    assert abs(mean_energy(0.5*n) - mean_energy(-0.5*n)) < 1e-11
# Remaining errors are of higher order in the small wave number used.
assert worst_angle_error < 5e-3
assert worst_cosine > 0.99

# Zeros far beyond the cubic regime, and controls on the cause of gamma.
zero_split = max(split(q*n) for q in (0.3, 1.0) for n in (d100, d111))
assert zero_split < 1e-11
no_so = split(0.3*d110, dict(model, so_a=0.0, so_c=0.0))
same_atoms = dict(model, Es_a=-5.5, Es_c=-5.5, Ep_a=2.25, Ep_c=2.25,
                  sa_pc=1.9, sc_pa=1.9)
with_inversion = split(0.3*d110, same_atoms)
assert no_so < 1e-11 and with_inversion < 1e-11
sign_inverted = np.sign(upper_spin(0.04*d110, -bonds0) @ kappa(d110))
assert sign_inverted == -sign
assert abs(split(0.3*d110, model, -bonds0) - split(0.3*d110)) < 1e-11

# ---------- worked example ----------
levels = np.linalg.eigvalsh(hamiltonian(np.zeros(3)))
gap = levels[8] - levels[7]
so_gap = levels[7] - levels[2]
E_gamma = levels[8:10].mean()
hb2_2m0 = const.hbar**2/(2*const.m_e*const.e)*1e18
mass = hb2_2m0*0.02**2/(mean_energy(0.02*d100) - E_gamma)
assert gap > 0 and mass > 0

density_cm3, temperature, mobility_cm2 = 1e18, 300.0, 3000.0
kF = (3*np.pi**2*density_cm3*1e-21)**(1/3)
EF = hb2_2m0*kF**2/mass
kT = const.k*temperature/const.e
tau = mobility_cm2*1e-4*mass*const.m_e/const.e
broadening = const.hbar/tau/const.e
cubic110 = gamma_abs*kF**3
full110 = split(kF*d110)
rms_split = 2*gamma_abs*kF**3*np.sqrt(mean_sq)
band110 = mean_energy(kF*d110) - E_gamma
anisotropy = mean_energy(kF*d111) - mean_energy(kF*d100)
shear = 1e-3
strain = np.eye(3)
strain[0, 1] = strain[1, 0] = shear
bonds_sheared = bonds0 @ strain
shear100 = split(kF*d100, model, bonds_sheared)
shear_slope = np.log(split(0.02*d100, model, bonds_sheared)
                     / split(0.01*d100, model, bonds_sheared))/np.log(2)
assert abs(shear_slope - 1) < 0.05


def show(label, value, unit_name="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


show("Td operations", len(td_group), "", "d")
print("Td spin invariants at order 1, 3, 5:", count[1], count[3], count[5])
show("Cubic spin invariants with inversion added", count_oh, "", "d")
show("Cubic spin-free Td invariants", count_scalar, "", "d")
print("Allowed field components [100], [111], [110]:",
      allowed["100"], allowed["111"], allowed["110"])
show("Angular mean of |kappa|^2/k^6", mean_sq, "", ".6f")
show("Maximum of |kappa|^2/k^6", peak_sq, "", ".6f")
show("Lattice constant", a_lat, "nm")
for key, label in (("Es_a", "Anion s level"), ("Es_c", "Cation s level"),
                   ("Ep_a", "Anion p level"), ("Ep_c", "Cation p level"),
                   ("ss", "Hopping ss sigma"),
                   ("sa_pc", "Hopping anion s, cation p sigma"),
                   ("sc_pa", "Hopping cation s, anion p sigma"),
                   ("pp_sigma", "Hopping pp sigma"), ("pp_pi", "Hopping pp pi"),
                   ("so_a", "Anion atomic spin-orbit splitting"),
                   ("so_c", "Cation atomic spin-orbit splitting")):
    show(label, model[key], "eV")
show("Model gap at Gamma", gap, "eV")
show("Model valence spin-orbit splitting", so_gap, "eV")
show("Conduction mass / electron mass", mass)
show("gamma", gamma*1e3, "meV nm^3")
show("|gamma| converted", gamma_abs*1e3, "eV Angstrom^3")
show("Relative gamma shift on halving k step", gamma_shift, "", ".1e")
show("Power of k along [110]", slope, "", ".4f")
show("Largest relative error, five directions", worst_angle_error, "", ".1e")
show("Smallest spin-direction cosine", worst_cosine, "", ".6f")
show("Largest [100]/[111] splitting, k to 1/nm", zero_split, "eV", ".1e")
show("[110] splitting without spin-orbit, k=0.3/nm", no_so, "eV", ".1e")
show("[110] splitting with inversion, k=0.3/nm", with_inversion, "eV", ".1e")
show("Sign of gamma in inverted crystal", sign_inverted, "", ".0f")
show("Electron density", density_cm3, "cm^-3", ".1e")
show("Fermi wave number", kF, "nm^-1")
show("Cubic-law splitting [110] at kF", cubic110*1e3, "meV")
show("Full-model splitting [110] at kF", full110*1e3, "meV")
show("Full/cubic splitting - 1", (full110/cubic110 - 1)*100, "%")
show("Angular rms cubic splitting at kF", rms_split*1e3, "meV")
show("Parabolic Fermi energy", EF*1e3, "meV")
show("Full-model band energy [110] at kF", band110*1e3, "meV")
show("Band energy [111] minus [100] at kF", anisotropy*1e3, "meV")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT*1e3, "meV")
show("Fermi energy / kT", EF/kT)
show("Mobility", mobility_cm2, "cm^2/Vs")
show("Momentum relaxation time", tau*1e12, "ps")
show("Scattering broadening hbar/tau", broadening*1e3, "meV")
show("[110] splitting / scattering broadening", cubic110/broadening)
show("Shear strain eps_xy", shear*100, "%")
show("Shear-induced splitting [100] at kF", shear100*1e3, "meV")
show("Power of k for shear splitting [100]", shear_slope, "", ".4f")
print("finished without a failed check")
```

Output:

```
Td operations: 24
Td spin invariants at order 1, 3, 5: 0 1 2
Cubic spin invariants with inversion added: 0
Cubic spin-free Td invariants: 1
Allowed field components [100], [111], [110]: 0 0 1
Angular mean of |kappa|^2/k^6: 0.114286
Maximum of |kappa|^2/k^6: 0.250000
Lattice constant: 0.565 nm
Anion s level: -8.5 eV
Cation s level: -2.5 eV
Anion p level: 1 eV
Cation p level: 3.5 eV
Hopping ss sigma: -1.55 eV
Hopping anion s, cation p sigma: 1.2 eV
Hopping cation s, anion p sigma: 2.6 eV
Hopping pp sigma: 3 eV
Hopping pp pi: -0.75 eV
Anion atomic spin-orbit splitting: 0.35 eV
Cation atomic spin-orbit splitting: 0.35 eV
Model gap at Gamma: 1.379 eV
Model valence spin-orbit splitting: 0.35 eV
Conduction mass / electron mass: 0.1291
gamma: -2.325 meV nm^3
|gamma| converted: 2.325 eV Angstrom^3
Relative gamma shift on halving k step: 3.1e-05
Power of k along [110]: 2.9994
Largest relative error, five directions: 2.5e-07
Smallest spin-direction cosine: 1.000000
Largest [100]/[111] splitting, k to 1/nm: 2.7e-15 eV
[110] splitting without spin-orbit, k=0.3/nm: 2.2e-16 eV
[110] splitting with inversion, k=0.3/nm: 2.9e-15 eV
Sign of gamma in inverted crystal: 1
Electron density: 1.0e+18 cm^-3
Fermi wave number: 0.3094 nm^-1
Cubic-law splitting [110] at kF: 0.06885 meV
Full-model splitting [110] at kF: 0.06679 meV
Full/cubic splitting - 1: -2.989 %
Angular rms cubic splitting at kF: 0.04655 meV
Parabolic Fermi energy: 28.25 meV
Full-model band energy [110] at kF: 27.46 meV
Band energy [111] minus [100] at kF: -0.2397 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Fermi energy / kT: 1.093
Mobility: 3000 cm^2/Vs
Momentum relaxation time: 0.2201 ps
Scattering broadening hbar/tau: 2.99 meV
[110] splitting / scattering broadening: 0.02303
Shear strain eps_xy: 0.1 %
Shear-induced splitting [100] at kF: 0.3276 meV
Power of k for shear splitting [100]: 0.9997
finished without a failed check
```
